# Staebler–Wronski Defect Growth from Tail-State Recombination Limited by Defects: a program that tests the result

```python
"""Light-induced defect growth in amorphous silicon (Staebler-Wronski effect).

Result under test: N(t)^3 = N0^3 + 3 K t with K = eta B r G^2 / a^2,
so that N grows as G^(2/3) t^(1/3) once N^3 >> N0^3.
N    dangling-bond density        G   pair generation rate
n, p tail electron, hole density  B   direct tail-to-tail coefficient
eta  defects made per direct tail-to-tail recombination event
r    ratio p/n                    a   effective capture coefficient
Defects are positive, neutral or negative; c_n0, c_npos are electron capture
coefficients of neutral and positive defects, c_p0, c_pneg are hole capture
coefficients of neutral and negative defects.
The reference is the full set of rate equations, started in the dark.
Densities are in cm^-3 and times in s.
"""
import numpy as np
from scipy.integrate import solve_ivp, simpson, cumulative_trapezoid

G = 1e22
N0 = 1e16
B = 5e-9
eta = 1e-5
c_n0, c_npos, c_p0, c_pneg = 2e-8, 4e-8, 5e-9, 4e-8
UNIT = 1e16  # density unit used inside the integrator


def full_kinetics(gen, start_density, times):
    """Integrate n, p, negative defects and N; neutrality fixes the rest."""
    g = gen / UNIT
    b, kn0, knp, kp0, kpm = (UNIT * c for c in
                             (B, c_n0, c_npos, c_p0, c_pneg))

    def rhs(t, y):
        n, p, neg, total = y
        pos = neg + n - p
        neutral = total - pos - neg
        direct = b * n * p
        return [g - direct - kn0 * n * neutral - knp * n * pos,
                g - direct - kp0 * p * neutral - kpm * p * neg,
                kn0 * n * neutral - kpm * p * neg,
                eta * direct]

    def jacobian(t, y):
        n, p, neg, total = y
        pos = neg + n - p
        neutral = total - pos - neg
        return np.array([
            [-b * p - kn0 * neutral + kn0 * n - knp * pos - knp * n,
             -b * n - kn0 * n + knp * n,
             2 * kn0 * n - knp * n, -kn0 * n],
            [-b * p + kp0 * p,
             -b * n - kp0 * neutral - kp0 * p - kpm * neg,
             2 * kp0 * p - kpm * p, -kp0 * p],
            [kn0 * neutral - kn0 * n, kn0 * n - kpm * neg,
             -2 * kn0 * n - kpm * p, kn0 * n],
            [eta * b * p, eta * b * n, 0.0, 0.0]])

    sol = solve_ivp(rhs, (0.0, times[-1]), [0, 0, 0, start_density / UNIT],
                    method="Radau", jac=jacobian, t_eval=times,
                    rtol=1e-7, atol=1e-12)
    assert sol.success
    return sol.y * UNIT


# Derived quasi-static quantities
r = np.sqrt(c_n0 * c_npos / (c_p0 * c_pneg))
gamma = np.sqrt(c_n0 * c_p0 / (c_npos * c_pneg))
f_neutral = 1 / (1 + 2 * gamma)
a = f_neutral * (c_n0 + c_p0 * r)
K = eta * B * r * G**2 / a**2


def cube_law(t):
    return (N0**3 + 3 * K * t)**(1 / 3)


times = np.array([1.0, 10.0, 100.0, 1e3, 1e4, 4e4, 1e5])
n, p, neg, N = full_kinetics(G, N0, times)
pos = neg + n - p
N_law = cube_law(times)

# Cube law against the full kinetics. The early tolerance allows for the
# neglected carrier charge and direct channel, both largest at small N.
assert np.all(np.abs(N / N_law - 1) < 5e-3)
assert np.all(np.abs(N[4:] / N_law[4:] - 1) < 1e-3)

# Carrier densities, charge fractions and direct share at 1e4 s
i = 4
share = B * n * p / G
share_law = B * r * G / (a * N)**2
assert abs(n[i] * a * N[i] / G - 1) < 1e-3
assert abs(p[i] / n[i] / r - 1) < 1e-3
assert abs((N[i] - pos[i] - neg[i]) / N[i] / f_neutral - 1) < 1e-3
assert abs(neg[i] / N[i] / (gamma * f_neutral) - 1) < 2e-3
assert abs(pos[i] / N[i] / (gamma * f_neutral) - 1) < 2e-3
assert abs(share[i] / share_law[i] - 1) < 2e-3

# Local time exponent from the actual creation rate
local = times * eta * B * n * p / N
local_law = (1 - (N0 / N_law)**3) / 3
assert np.all(np.abs(local / local_law - 1) < 0.03)

# Asymptotic exponents and the G^2 t scaling
N_double = full_kinetics(2 * G, N0, times)[3]
time_exp = np.log(N[6] / N[5]) / np.log(times[6] / times[5])
gen_exp = np.log(N_double[6] / N[6]) / np.log(2)
assert abs(time_exp - 1 / 3) < 1e-3
assert abs(gen_exp - 2 / 3) < 1e-3
assert abs(N_double[4] / N[5] - 1) < 1e-3

# Opposite limit: few defects, direct recombination dominates
N0_few = 1e12
short = np.array([1e-5, 5e-5])
N_few = full_kinetics(G, N0_few, short)[3]
linear_rate = (N_few[1] - N_few[0]) / (short[1] - short[0])
assert abs(linear_rate / (eta * G) - 1) < 0.03

# Trapped carriers in exponential tails when defects capture free carriers
kT = 0.025
depth_start = 0.40
energy = np.linspace(0, 1.5, 6001)
log_N = np.linspace(0, np.log(1000), 401)


def trapped(depth, width):
    """Fermi occupation of a tail; depth is that of the quasi-Fermi level."""
    occupation = 1 / (1 + np.exp((depth[:, None] - energy) / kT))
    return simpson(np.exp(-energy / width) * occupation, x=energy, axis=1)


def tail_exponents(width_e, width_h):
    """Time and generation exponents when free densities vary as G/N."""
    elapsed = []
    for factor in (1.0, 2.0):
        depth = depth_start + kT * (log_N - np.log(factor))
        rate = trapped(depth, width_e) * trapped(depth, width_h)
        elapsed.append(cumulative_trapezoid(np.exp(log_N) / rate, log_N,
                                            initial=0))
    one, two = elapsed
    t_exp = (log_N[330] - log_N[300]) / np.log(one[330] / one[300])
    shifted = np.interp(np.log(one[300]), np.log(two[1:]), log_N[1:])
    return t_exp, (shifted - log_N[300]) / np.log(2)


narrow, broad = 0.020, 0.050
tail_results = []
for widths in ((narrow, narrow), (narrow, broad)):
    s = sum(min(1.0, kT / w) for w in widths)
    t_exp, g_exp = tail_exponents(*widths)
    assert abs(t_exp - 1 / (1 + s)) < 0.01
    assert abs(g_exp - s / (1 + s)) < 0.01
    tail_results.append((widths, s, t_exp, g_exp))

print(f"generation rate G = {G:.1e} cm^-3 s^-1")
print(f"initial defect density N0 = {N0:.1e} cm^-3")
print(f"direct coefficient B = {B:.1e} cm^3 s^-1")
print(f"defects per direct event eta = {eta:.1e}")
print(f"electron capture, neutral defect = {c_n0:.1e} cm^3 s^-1")
print(f"electron capture, positive defect = {c_npos:.1e} cm^3 s^-1")
print(f"hole capture, neutral defect = {c_p0:.1e} cm^3 s^-1")
print(f"hole capture, negative defect = {c_pneg:.1e} cm^3 s^-1")
print(f"ratio r = p/n = {r:.4f}; full kinetics at 1e4 s {p[i]/n[i]:.4f}")
print(f"charged-to-neutral ratio gamma, each sign = {gamma:.4f}")
print(f"neutral fraction = {f_neutral:.4f}; full kinetics at 1e4 s "
      f"{(N[i]-pos[i]-neg[i])/N[i]:.4f}")
print(f"effective capture a = {a:.3e} cm^3 s^-1")
print(f"growth constant K = {K:.3e} cm^-9 s^-1")
print(f"time when 3Kt = N0^3: {N0**3/(3*K):.2f} s")
print(f"carrier-charge bound sqrt(G/a) = {np.sqrt(G/a):.2e} cm^-3")
print(f"direct-channel bound sqrt(BrG)/a = {np.sqrt(B*r*G)/a:.2e} cm^-3")
print("t (s) | N full, N cube law (cm^-3) | n, p full (cm^-3)")
for k, t in enumerate(times):
    print(f"{t:.0e} | {N[k]:.4e}, {N_law[k]:.4e} | {n[k]:.3e}, {p[k]:.3e}")
print("t (s) | direct share full, formula | time exponent full, formula")
for k, t in enumerate(times):
    print(f"{t:.0e} | {share[k]:.3e}, {share_law[k]:.3e} | "
          f"{local[k]:.4f}, {local_law[k]:.4f}")
print(f"time exponent, full kinetics, 4e4 to 1e5 s = {time_exp:.4f}")
print(f"generation exponent, G to 2G at 1e5 s = {gen_exp:.4f}")
print(f"N at 2G after 1e4 s = {N_double[4]:.4e} cm^-3")
print(f"N at G after 4e4 s = {N[5]:.4e} cm^-3")
print(f"few-defect run: N0 = {N0_few:.1e} cm^-3, "
      f"window {short[0]:.0e} to {short[1]:.0e} s")
print(f"few-defect growth rate = {linear_rate:.3e} cm^-3 s^-1")
print(f"linear-limit rate eta*G = {eta*G:.3e} cm^-3 s^-1")
print(f"tail test: kT = {kT:.3f} eV, initial depth {depth_start:.2f} eV")
for (we, wh), s, t_exp, g_exp in tail_results:
    print(f"tail widths e {we:.3f} eV, h {wh:.3f} eV: s = {s:.2f}")
    print(f"  time exponent {t_exp:.4f}, formula {1/(1+s):.4f}; "
          f"G exponent {g_exp:.4f}, formula {s/(1+s):.4f}")
print("tests ok")
```

Printed output:

```
generation rate G = 1.0e+22 cm^-3 s^-1
initial defect density N0 = 1.0e+16 cm^-3
direct coefficient B = 5.0e-09 cm^3 s^-1
defects per direct event eta = 1.0e-05
electron capture, neutral defect = 2.0e-08 cm^3 s^-1
electron capture, positive defect = 4.0e-08 cm^3 s^-1
hole capture, neutral defect = 5.0e-09 cm^3 s^-1
hole capture, negative defect = 4.0e-08 cm^3 s^-1
ratio r = p/n = 2.0000; full kinetics at 1e4 s 1.9996
charged-to-neutral ratio gamma, each sign = 0.2500
neutral fraction = 0.6667; full kinetics at 1e4 s 0.6667
effective capture a = 2.000e-08 cm^3 s^-1
growth constant K = 2.500e+46 cm^-9 s^-1
time when 3Kt = N0^3: 13.33 s
carrier-charge bound sqrt(G/a) = 7.07e+14 cm^-3
direct-channel bound sqrt(BrG)/a = 5.00e+14 cm^-3
t (s) | N full, N cube law (cm^-3) | n, p full (cm^-3)
1e+00 | 1.0242e+16, 1.0244e+16 | 4.893e+13, 9.651e+13
1e+01 | 1.2037e+16, 1.2051e+16 | 4.161e+13, 8.238e+13
1e+02 | 2.0384e+16, 2.0408e+16 | 2.454e+13, 4.891e+13
1e+03 | 4.2340e+16, 4.2358e+16 | 1.181e+13, 2.360e+13
1e+04 | 9.0887e+16, 9.0896e+16 | 5.502e+12, 1.100e+13
4e+04 | 1.4423e+17, 1.4424e+17 | 3.467e+12, 6.933e+12
1e+05 | 1.9575e+17, 1.9575e+17 | 2.554e+12, 5.108e+12
t (s) | direct share full, formula | time exponent full, formula
1e+00 | 2.361e-03, 2.383e-03 | 0.0231, 0.0233
1e+01 | 1.714e-03, 1.725e-03 | 0.1424, 0.1429
1e+02 | 6.003e-04, 6.017e-04 | 0.2945, 0.2941
1e+03 | 1.394e-04, 1.395e-04 | 0.3292, 0.3289
1e+04 | 3.026e-05, 3.026e-05 | 0.3330, 0.3329
4e+04 | 1.202e-05, 1.202e-05 | 0.3333, 0.3332
1e+05 | 6.524e-06, 6.525e-06 | 0.3333, 0.3333
time exponent, full kinetics, 4e4 to 1e5 s = 0.3333
generation exponent, G to 2G at 1e5 s = 0.6666
N at 2G after 1e4 s = 1.4423e+17 cm^-3
N at G after 4e4 s = 1.4423e+17 cm^-3
few-defect run: N0 = 1.0e+12 cm^-3, window 1e-05 to 5e-05 s
few-defect growth rate = 9.914e+16 cm^-3 s^-1
linear-limit rate eta*G = 1.000e+17 cm^-3 s^-1
tail test: kT = 0.025 eV, initial depth 0.40 eV
tail widths e 0.020 eV, h 0.020 eV: s = 2.00
  time exponent 0.3337, formula 0.3333; G exponent 0.6663, formula 0.6667
tail widths e 0.020 eV, h 0.050 eV: s = 1.50
  time exponent 0.4002, formula 0.4000; G exponent 0.5997, formula 0.6000
tests ok
```
